# Kroemer's capacitance-voltage formula for the conduction-band offset, part 2

The problem is to find the band offset $\Delta E_c$ of an n-type heterojunction from capacitance against reverse bias $V$ on a metal gate at depth $x=0$. Layer 1 occupies $0<x<x_i$ and layer 2 occupies $x>x_i$. Atomic units are used, with $e=1$, $4\pi\epsilon_0=1$ and $\epsilon=\kappa/4\pi$, where the relative permittivity $\kappa$ is the same in both layers.

$T$ is the thermal energy, $n$ the electron density, $\phi$ the potential, $E_F$ the electrons' flat Fermi level and $\mu=E_F-E_c$. The band edge $E_c$ is $-\phi$ in layer 1 and $-\phi+\Delta E_c$ in layer 2. Layer $j$ has donor density $N_j$ (together $N_d(x)$) and effective density of states $N_{cj}$; its neutral bulk has $\phi_j$, $\mu_j$ and electron pressure $P_j$. The fixed interface charge per area is $\sigma$, and the gate barrier is $\Phi_B$.

The gate charge per area is $-Q$, and $C=dQ/dV$. The apparent depth is $\hat x=\epsilon/C$, and the apparent density $\hat n$ obeys $\hat n\,d\hat x=dQ$.

By assumption 4, the sweep starts in state A, where neutral layer 1 material separates the depletion edge from the junction, and ends in state B, where layer 1 and the interface are depleted and the edge lies in layer 2. The end depths are $\hat x_A=x_i-l$ and $\hat x_B=x_i+r$.

For any two bias states,

$$Q_B-Q_A=\int_0^\infty(n_A-n_B)\,dx,\qquad \epsilon(V_B-V_A)=\int_0^\infty x\,(n_A-n_B)\,dx, \tag{10}$$

$$\int\hat n\,d\hat x=\int(n_A-n_B)\,dx,\qquad \int\hat n\,\hat x\,d\hat x=\int(n_A-n_B)\,x\,dx. \tag{11}$$

Lemma 3: if a uniform layer of donor density $N$ is depleted at $a$ and neutral further in, with potential $\phi_b$ and pressure $P$ there, and $q_a=\epsilon\phi'(a)$, then

$$\phi_b-\phi(a)=\frac{q_a^2}{2\epsilon N}+\frac{P}{N}. \tag{12}$$

Also,

$$\int\hat n(\hat x-x_i)\,d\hat x=\epsilon(V_B-V_A)-x_i(Q_B-Q_A). \tag{17}$$

With

$$M=\frac1\epsilon\int_{\hat x_A}^{\hat x_B}(N_d-\hat n)(\hat x-x_i)\,d\hat x,$$

it was shown that $\sigma=\int(\hat n-N_d)\,d\hat x$ and

$$\phi_2-\phi_1=M+\frac{P_2}{N_2}-\frac{P_1}{N_1}, \tag{19}$$

where the pressure terms cancel for nondegenerate bulks. Still to be proved, for such bulks, is Kroemer's formula:

$$\Delta E_c=\frac1\epsilon\int_{\hat x_A}^{\hat x_B}(N_d-\hat n)(\hat x-x_i)\,d\hat x+T\ln\frac{N_1N_{c2}}{N_2N_{c1}}. \tag{7}$$

### Proof of the offset formula

The band edge is $-\phi$ in layer 1 and $-\phi+\Delta E_c$ in layer 2. In the neutral bulks,

$$-\phi_1=E_F-\mu_1,\qquad -\phi_2+\Delta E_c=E_F-\mu_2 .$$

Subtract the first from the second, using the same $E_F$:

$$\Delta E_c=\phi_2-\phi_1+\mu_1-\mu_2. \tag{20}$$

For nondegenerate bulks $\mu_j=T\ln(N_j/N_{cj})$, so

$$\mu_1-\mu_2=T\ln\frac{N_1N_{c2}}{N_2N_{c1}} .$$

With $\phi_2-\phi_1=M$ this is equation (7). ∎

The sign of $M$ can be read from the physical picture. If the edge is well higher in layer 2 and the dopings are similar, electrons gather at $x<x_i$, where $N_d-n$ and $x-x_i$ are both negative, and are missing at $x>x_i$, where both are positive. Both sides raise $M$.

A doping step in a single material is a useful limit. There $\Delta E_c=0$ and $N_{c1}=N_{c2}$, yet electrons diffuse from the heavily doped side and form a dipole. Equation (20) gives $M=T\ln(N_2/N_1)$, and the logarithm in (7) cancels it. The logarithm thus removes the part of the dipole that is due to diffusion between unequal bulks.

### General statistics

If the bulks are not dilute, insert (19) into (20) and keep the pressures:

$$\Delta E_c=M+f_1-f_2,\qquad f=\mu-\frac{P}{N}. \tag{21}$$

The quantity $f$ is the Helmholtz free energy per electron, measured from the band edge. For Boltzmann electrons $f=T\ln(N/N_c)-T$, and (7) returns.

The leading correction for a parabolic band follows from the series in $z=e^{\mu/T}$,

$$\frac{n}{N_c}=z-\frac{z^2}{2^{3/2}}+\dots,\qquad \frac{P}{N_cT}=z-\frac{z^2}{2^{5/2}}+\dots$$

Put $u=N/N_c$. To first order beyond the dilute limit, $z=u+u^2/2^{3/2}$. Then $\mu/T=\ln u+u/2^{3/2}$, and

$$\frac{P}{NT}=1+\frac{u}{2^{3/2}}-\frac{u}{2^{5/2}}=1+\frac{u}{2^{5/2}} .$$

The difference is $f/T=\ln u-1+u/2^{5/2}$, because $2^{-3/2}-2^{-5/2}=2^{-5/2}$. The logarithmic formula therefore errs by

$$-\frac{T}{2^{5/2}}\left(\frac{N_1}{N_{c1}}-\frac{N_2}{N_{c2}}\right). \tag{22}$$

Degeneracy inside the accumulation layer does not enter. Only the two bulks matter.

### Worked example

The parameters are rough values for GaAs as layer 1 on Al$_{0.2}$Ga$_{0.8}$As as layer 2, at 300 K, where $T=25.85$ meV. The band masses are 0.067 and 0.084, and $\kappa=12.9$ is used for both layers at first. The masses give $N_{c1}=4.35\times10^{17}$ and $N_{c2}=6.11\times10^{17}$ cm$^{-3}$, from $N_c=2(mT/2\pi)^{3/2}$ in atomic units. The donor densities are $N_1=3\times10^{16}$ and $N_2=2\times10^{16}$ cm$^{-3}$. The interface lies at 500 nm, the gate barrier is 0.80 eV, and $\sigma=5.0\times10^{10}$ cm$^{-2}$. The offset put into the model is 0.160 eV.

Poisson's equation with Boltzmann electrons was solved on a grid by Newton iteration, at 501 biases from 0 to 10 V. The capacitance is the difference quotient of the gate charge for bias changes of $\pm1$ mV. It falls from 62.4 to 14.5 nF/cm$^2$, so the apparent depth runs from 183.0 to 789.4 nm. A separate solution without a gate, with layer 1 neutral at its outer end, gives the true profile. Densities are in $10^{16}$ cm$^{-3}$:

| $x-x_i$ (nm) | true | apparent |
|---:|---:|---:|
| −120 | 3.03 | 3.04 |
| −60 | 3.39 | 3.46 |
| −20 | 5.85 | 5.25 |
| −5 | 11.86 | 5.58 |
| 5 | 0.08 | 4.29 |
| 20 | 0.20 | 2.36 |
| 60 | 0.90 | 0.95 |
| 120 | 1.77 | 1.45 |
| 180 | 1.97 | 2.00 |

The true density reaches $17.8\times10^{16}$ cm$^{-3}$ at the grid point 0.25 nm from the interface, and $18.2\times10^{16}$ cm$^{-3}$ at the interface itself. This is about $0.4N_{c1}$, so Boltzmann statistics is only approximate there; Fermi-Dirac statistics gives $17.1\times10^{16}$ cm$^{-3}$. The apparent density peaks at $5.7\times10^{16}$ cm$^{-3}$, about 10 nm on the gate side. At 5 nm inside layer 2 the apparent density exceeds the true one by a factor of more than 50. Read as a local density, the apparent profile would be badly wrong there.

The moments can be followed by hand. Here $l=317.0$ nm and $r=289.4$ nm, and the charge swept out is $\int\hat n\,d\hat x=157.97\times10^{10}$ cm$^{-2}$. The donors in the same range amount to

$$N_1l+N_2r=(95.10+57.88)\times10^{10}=152.98\times10^{10}\ \text{cm}^{-2}.$$

The difference is $4.99\times10^{10}$ cm$^{-2}$, which is the interface charge within the rounding of the depths.

For the dipole, $1/\epsilon$ becomes $4\pi\times1.43996\ \text{eV nm}/12.9=1.4027$ eV nm, and $10^{16}$ cm$^{-3}$ is $10^{-5}$ nm$^{-3}$. The donor part of $M$ is

$$1.4027\left(\tfrac12\,2\times10^{-5}\times289.4^2-\tfrac12\,3\times10^{-5}\times317.0^2\right)=-0.9395\ \text{eV}.$$

By (17) the electron part is the bias range minus $x_i(Q_B-Q_A)/\epsilon$:

$$10.000-1.4027\times500\times0.015797=-1.0792\ \text{eV}.$$

Hence $M=-0.9395+1.0792=0.1397$ eV. The rounding of the depths and of the charge can change this by 1 to 2 meV. The unrounded data give 0.1408 eV, and the dipole of the true profile is also 0.1408 eV. The logarithm is

$$25.85\,\ln\frac{3.0\times61.1}{2.0\times43.5}=19.3\ \text{meV}.$$

The recovered offset is $0.1408+0.0193=0.160$ eV, or 0.00588 hartree, equal to the value put in.

The margins required by assumption 4 are ample. A small disturbance $\delta\phi$ of a neutral bulk obeys $\epsilon\,\delta\phi''=(N/T)\delta\phi$ and decays over one Debye length, which is 24.8 nm in layer 1. At the start of the sweep the edge is 317 nm, or 12.8 such lengths, from the interface. At the end, the band at the interface, on the side of layer 2, has been raised by $N_2r^2/2\epsilon+T=1.20$ eV relative to the bulk of layer 2, as Lemma 3 gives. Even after subtracting the offset, about $40T$ keeps electrons out of the accumulation region.

### Unequal permittivities

Let the layers have $\epsilon_1$ and $\epsilon_2$, and suppose that the evaluation uses $\epsilon_1$ throughout. In state B, with the edge at true distance $w$ beyond the interface, the inverse capacitance is $x_i/\epsilon_1+w/\epsilon_2$. The evaluated distance is therefore $r=(\epsilon_1/\epsilon_2)w$. The plateau shows

$$\hat N_2=\frac{dQ}{d\hat x}=N_2\frac{dw}{dr}=N_2\frac{\epsilon_2}{\epsilon_1}.$$

If this plateau value is used for the donors, then $\hat N_2r=N_2w$, and

$$\frac{\hat N_2r^2}{2\epsilon_1}=\frac{(N_2w)(\epsilon_1w/\epsilon_2)}{2\epsilon_1}=\frac{N_2w^2}{2\epsilon_2}.$$

The right side is the correct potential of the depleted part of layer 2. The argument that led to (19) then goes through unchanged, and $\sigma$ and $M$ are both correct. The logarithm alone is wrong, because it contains $\hat N_2$ in place of $N_2$, and the offset comes out too high by $T\ln(\kappa_1/\kappa_2)$. With $\kappa_2=12.3$ this is $25.85\ln(12.9/12.3)=1.2$ meV.

Mixing the two descriptions does far more harm. If the true $N_2$ is combined with depths computed from $\epsilon_1$, the donor density is 4.9% above the plateau value, and an error proportional to $r^2$ enters $M$. For the sweep to 10 V it is nearly 60 meV.

### Electrons bound to donors

In a model of isolated donors, some of them hold an electron even at room temperature. If donors exchange electrons with the band quickly enough to follow the signal, the bound electrons can be counted in $n$, while $N$ remains the total donor density. For a binding energy $E_b$ and twofold spin degeneracy, a fraction $g/(1+g)$ of the donors is occupied, with $g=2e^{(\mu+E_b)/T}$. The relation $dP=n\,d\mu$ then requires an extra pressure term $NT\ln(1+g)$, because

$$\frac{d}{d\mu}\,T\ln(1+g)=\frac{g}{1+g}.$$

With this $P$, and $\mu$ fixed by neutrality, equation (21) still holds.

Hydrogen-like donors have $E_b=m/2\kappa^2$, which gives 5.5 meV in layer 1 and 7.6 meV in layer 2. Solving the neutrality condition numerically shows that the plain logarithm then makes the offset too high by 1.8 meV. Degeneracy contributes −0.2 meV, in line with (22), and the permittivities contribute 1.2 meV. The sum is 2.8 meV. A full sweep with Fermi-Dirac electrons, bound electrons and both permittivities, evaluated with $\kappa=12.9$ and plateau densities, also errs by 2.8 meV.

This agreement tests equation (21). It does not make the donor term a prediction for the real material. Isolated levels require a doping well below the Mott density, which by the criterion $N^{1/3}a_B\approx0.26$, with $a_B=\kappa/m$, is roughly $1.7\times10^{16}$ cm$^{-3}$ in layer 1 and $3.8\times10^{16}$ cm$^{-3}$ in layer 2. The first is exceeded here and the second is not far away. Moreover, the binding energies are much smaller than $T$, and the model would give about 1.6 meV even for $E_b=0$. The 1.8 meV therefore shows how the formula responds to bound charge, not how much charge is bound.

Heavier doping makes the statistics visible. Take $N_1=4\times10^{17}$ and $N_2=1\times10^{17}$ cm$^{-3}$, an interface at 140 nm, an offset of −0.100 eV, and the other parameters of the first calculation, with Fermi-Dirac electrons and no bound ones. The simulated sweep gives −0.1034 eV with the logarithm and −0.1000 eV with (21). This is a mathematical case, not a usable device. The charge $N_1x_i$ alone implies a gate field of 0.79 MV/cm, at which breakdown is a serious concern.

### Sensitivity to the inputs

An error $\delta N_2$ enters $M$ as $\delta N_2\,r^2/2\epsilon$. For 1% this is 11.7 meV, and the logarithm takes back 0.3 meV, so the offset rises by 11.5 meV. An error of 1% in $N_1$ enters as $-\delta N_1\,l^2/2\epsilon$ and lowers the offset by about 21 meV. These are 7% and 13% of the offset itself, larger than the three corrections above.

The growth with $l^2$ and $r^2$ suggests a rule. If the donor densities are known to a fixed relative accuracy, the integration should extend no further into each plateau than is needed to make the remaining deviation from it negligible. Stopping earlier cuts off part of the dipole.

An error $\delta$ in the interface depth matters less. Differentiating $M$ with $N_1$ and $N_2$ held fixed gives

$$\frac{dM}{dx_i}=\frac1\epsilon\left(\int\hat n\,d\hat x-N_1l-N_2r\right)=\frac{\sigma}{\epsilon},$$

or 0.7 meV per nm here. Without interface charge the first-order effect vanishes.

### Where the assumptions give way

At the end of the sweep the gate field is 0.30 MV/cm, below a rough breakdown value of 0.4 MV/cm for GaAs at such doping. A thicker top layer or higher doping would close this gap. Tunnelling from the gate through a triangular barrier has the exponent

$$2\int_0^{\Phi_B/F}\sqrt{2m(\Phi_B-Fx)}\,dx=\frac{4\sqrt{2m}\,\Phi_B^{3/2}}{3F},$$

which is 42 at this field $F$, so tunnelling from the gate's Fermi level is negligible. Electrons thermally excited in the gate meet a thinner barrier. For them the thermal and tunnelling exponents together come to about 28.5. Image-force lowering of the barrier, about 60 meV or $2T$ at this field, is left out of both estimates. Even with it the current remains very small.

Confinement is not negligible for the true profile. For a linear potential of slope $F$ against a hard wall, the ground energy is $2.338\,F^{2/3}/(2m)^{1/3}$, where 2.338 is the magnitude of the first zero of the Airy function. The field at the interface, on the side of layer 1, is 0.027 MV/cm, which gives 37 meV, whereas the well is about 47 meV deep. The estimate is too high, because the wall is finite and the field weakens away from the interface. In the actual classical potential the lowest level lies about 25 meV above the bottom of the well, which is still comparable with $T$ and with the depth. This shows that the classical density near the interface cannot be trusted in detail. The offset formula does not depend on that detail. The conservation law (11) assumes no local relation between density and potential, and Lemma 3 needs one only at depletion edges in uniform material.

An offset near 0.16 eV is of the right size for this composition. The interface charge is a chosen value. Real layers can break the assumption of uniform donors that do not change with bias. Doping may drift during growth, and silicon in AlGaAs forms deep centres that capture electrons, which become important as the aluminium fraction rises above roughly 0.2. If such centres change their charge during the sweep, the donor terms no longer cancel in (10), and the apparent profile contains trapped charge as well as electrons. The estimates above set the scale: for the full sweep of the example, an error of 1% in the effective donor density across one side moves the offset by 10 to 20 meV. The shift grows as the square of the range. With $l=200$ nm and $r=170$ nm, which cut off less than 0.2 meV of the dipole, it is about 8 meV for $N_1$ and 4 meV for $N_2$.
